# Coulomb-metric density fitting bounds the direct RPA correlation energy from above: verification in Python

```python
# Result under test (Hartree atomic units, closed shell, real fixed orbitals):
#   pairs p=(i,a), gap[p]=eps_a-eps_i>0, D=diag(gap), K[p,q]=2(ia|jb),
#   direct RPA energy E[K] = 1/2 Tr(M^1/2 - D - K),  M = D^1/2 (D+2K) D^1/2,
#   E[K] = 1/(2 pi) int_0^inf Tr[ln(1+Q)-Q] dw, Q=G^1/2 K G^1/2, G=2D/(D^2+w^2).
#   Coulomb fit: J=(P|Q), B=(P|ia), Kfit=2 B^T J^-1 B.
#   Claims: 0 <= Kfit <= K (matrix order), E[K] <= E[Kfit] <= 0, monotone for
#   nested auxiliary sets, s(Kfit) <= E[Kfit]-E[K] <= s(K) with
#   s(X)=1/2 Tr[(1-P_X)(K-Kfit)], P_X=D^1/2 M_X^-1/2 D^1/2; the bound can fail
#   for an overlap-metric fit and for an indefinite matrix below K.
import numpy as np
from scipy import linalg, integrate, constants
from pyscf import gto, dft, df, lib, scf
scf.hf.MUTE_CHKFILE = True
MEV = 1e3 * constants.physical_constants['Hartree energy in eV'][0]
eigs = np.linalg.eigvalsh

def m_matrix(gap, K):
    r = np.sqrt(gap)
    return r[:, None] * (np.diag(gap) + 2 * K) * r[None, :]

def e_plasmon(gap, K):
    return 0.5 * (np.sqrt(eigs(m_matrix(gap, K))).sum() - gap.sum() - np.trace(K))

def freq_grid(n, w0=0.5):
    x, w = np.polynomial.legendre.leggauss(n)
    return w0 * (1 + x) / (1 - x), w * 2 * w0 / (1 - x) ** 2

def q_matrix(gap, K, om):
    r = np.sqrt(2 * gap / (gap ** 2 + om ** 2))
    return r[:, None] * K * r[None, :]

def e_freq(gap, K, n):
    total = 0.0
    for om, w in zip(*freq_grid(n)):
        lam = eigs(q_matrix(gap, K, om))
        total += w * np.sum(np.log1p(lam) - lam)
    return total / (2 * np.pi)

def p_matrix(gap, X):
    lam, U = np.linalg.eigh(m_matrix(gap, X))
    r = np.sqrt(gap)
    return r[:, None] * ((U / np.sqrt(lam)) @ U.T) * r[None, :]

R = 5.0
geom = [['Li', (0, 0, 0)], ['Li', (0, 0, R)]]
mol = gto.M(atom=geom, unit='Bohr', basis='cc-pvdz', verbose=0)
mf = dft.RKS(mol)
mf.xc = 'pbe'
mf.conv_tol = 1e-10
mf.kernel()
assert mf.converged
nocc = mol.nelectron // 2
Co, Cv = mf.mo_coeff[:, :nocc], mf.mo_coeff[:, nocc:]
gap = (mf.mo_energy[None, nocc:] - mf.mo_energy[:nocc, None]).ravel()
npair = gap.size
assert gap.min() > 0
eri = mol.intor('int2e')
v = np.einsum('mnls,mi,na,lj,sb->iajb', eri, Co, Cv, Co, Cv,
              optimize=True).reshape(npair, npair)
v = 0.5 * (v + v.T)
K = 2 * v
oooo = np.einsum('mnls,mi,nj,lk,sp->ijkp', eri, Co, Co, Co, Co, optimize=True)
EJ, EX = 2 * np.einsum('iijj', oooo), -np.einsum('ijij', oooo)

# Definition: non-Hermitian spin-orbital RPA problem, against both formulas
Kso = np.block([[v, v], [v, v]])
Aso = np.diag(np.concatenate([gap, gap])) + Kso
roots = np.linalg.eigvals(np.block([[Aso, Kso], [-Kso, -Aso]]))
assert np.abs(roots.imag).max() < 1e-8
E_def = 0.5 * (roots.real[roots.real > 0].sum() - np.trace(Aso))
E = e_plasmon(gap, K)
NW = 80
E_w = e_freq(gap, K, NW)
assert abs(E - E_def) < 1e-9 and abs(E_w - E_def) < 1e-9
E6 = e_freq(gap, K, 6)
print(f"Li2 R = {R:.1f} bohr, nao = {mol.nao}, nocc = {nocc}, pairs = {npair}")
print(f"E(PBE/cc-pVDZ) = {mf.e_tot:.6f} Eh")
print(f"gap min = {gap.min():.5f} Eh, gap max = {gap.max():.5f} Eh")
print(f"eig K: min = {eigs(K)[0]:.2e} Eh, max = {eigs(K)[-1]:.5f} Eh")
print(f"max eig Q(w=0) = {eigs(q_matrix(gap, K, 0.0))[-1]:.4f} (dimensionless)")
print(f"E[K] spin-orbital eigenproblem = {1e3*E_def:.6f} mEh")
print(f"E[K] singlet plasmon formula   = {1e3*E:.6f} mEh = {E*MEV:.2f} meV")
print(f"E[K] {NW}-point frequency grid   = {1e3*E_w:.6f} mEh")
print(f"E[K] 6-point frequency grid    = {1e3*E6:.6f} mEh")
exps = 0.05 * 3.0 ** np.arange(8)
print(f"aux exponents {exps[0]:.2f} ... {exps[-1]:.2f} bohr^-2, ratio 3, {exps.size} per l")

def to_pairs(t3, C1, C2):
    return np.einsum('mnP,mi,na->Pia', t3, C1, C2, optimize=True)

prev_K, prev_E = np.zeros_like(K), 0.0
overshoot, min_K_KS, min_KR = [], [], []
for lmax in range(4):
    shells = [[l, [float(a), 1.0]] for l in range(lmax + 1) for a in exps]
    aux = gto.M(atom=geom, unit='Bohr', basis={'Li': shells}, verbose=0)
    J, S = aux.intor('int2c2e'), aux.intor('int1e_ovlp')
    if lmax == 0:
        # Coulomb metric against its Fourier form with the positive weight 4 pi/k^2
        worst = 0.0
        for i in range(aux.nbas):
            for j in range(i + 1):
                a, b = aux.bas_exp(i)[0], aux.bas_exp(j)[0]
                d = np.linalg.norm(aux.bas_coord(i) - aux.bas_coord(j))
                amp = (4 * a * b / np.pi ** 2) ** 0.75 * (np.pi ** 2 / (a * b)) ** 1.5
                val = integrate.quad(
                    lambda k: np.exp(-k * k * (a + b) / (4 * a * b)) * np.sinc(k * d / np.pi),
                    0, np.sqrt(160 * a * b / (a + b)), limit=800,
                    epsabs=1e-11, epsrel=1e-11)[0] * 2 / np.pi * amp
                ref = J[i, j] / np.sqrt(S[i, i] * S[j, j])
                scale = np.sqrt(J[i, i] * J[j, j] / (S[i, i] * S[j, j]))
                worst = max(worst, abs(val - ref) / scale)
        assert worst < 1e-7
        print(f"Fourier test of J, largest relative deviation = {worst:.1e}")
    c3 = df.incore.aux_e2(mol, aux, intor='int3c2e', aosym='s1')
    s3 = df.incore.aux_e2(mol, aux, intor='int3c1e', aosym='s1')
    B = to_pairs(c3, Co, Cv).reshape(aux.nao, npair)
    T = to_pairs(s3, Co, Cv).reshape(aux.nao, npair)
    L = linalg.cholesky(J, lower=True)
    W = np.sqrt(2) * linalg.solve_triangular(L, B, lower=True)
    Kfit = W.T @ W
    # same fit from the library's own density-fitting code
    cd = lib.unpack_tril(df.incore.cholesky_eri(mol, auxmol=aux))
    cdov = np.einsum('Pmn,mi,na->Pia', cd, Co, Cv, optimize=True).reshape(-1, npair)
    assert np.abs(2 * cdov.T @ cdov - Kfit).max() < 1e-8
    delta = K - Kfit
    ev_d = eigs(delta)
    assert ev_d[0] > -1e-8 and eigs(Kfit)[0] > -1e-8
    assert eigs(Kfit - prev_K)[0] > -1e-8
    overshoot.append((np.abs(Kfit) - np.abs(K)).max())
    Efit = e_plasmon(gap, Kfit)
    E_aux = s_lo_w = s_hi_w = 0.0
    one = np.eye(npair)
    for om, w in zip(*freq_grid(NW)):
        Q, Qf = q_matrix(gap, K, om), q_matrix(gap, Kfit, om)
        lq, lf = eigs(Q), eigs(Qf)
        assert np.all(lf <= lq + 1e-7)
        assert np.sum(np.log1p(lf) - lf) >= np.sum(np.log1p(lq) - lq) - 1e-9
        Z = (W * (2 * gap / (gap ** 2 + om ** 2))) @ W.T
        lz = eigs(Z)
        E_aux += w * (np.log1p(lz).sum() - np.trace(Z)) / (2 * np.pi)
        s_lo_w += w * np.sum(np.linalg.solve(one + Qf, Qf) * (Q - Qf)) / (2 * np.pi)
        s_hi_w += w * np.sum(np.linalg.solve(one + Q, Q) * (Q - Qf)) / (2 * np.pi)
    assert abs(E_aux - Efit) < 1e-8
    err = Efit - E
    assert err > 1e-8 and Efit < prev_E - 1e-8
    slopes = []
    for X, from_freq in ((Kfit, s_lo_w), (K, s_hi_w)):
        P = p_matrix(gap, X)
        assert eigs(one - P)[0] > -1e-7
        s = 0.5 * np.sum((one - P) * delta)
        h = 1e-3
        fd = -(e_plasmon(gap, X + h * delta) - e_plasmon(gap, X - h * delta)) / (2 * h)
        assert abs(fd - s) < 1e-6 and abs(from_freq - s) < 1e-8
        slopes.append(s)
    assert -1e-10 <= slopes[0] <= err + 1e-10 and err <= slopes[1] + 1e-10
    Efit6 = e_freq(gap, Kfit, 6)
    assert Efit6 > E6
    # overlap-metric coefficients: plain and robust matrices
    CS = linalg.cho_solve(linalg.cho_factor(S), T)
    KS = 2 * CS.T @ J @ CS
    KS = 0.5 * (KS + KS.T)
    KR = 2 * (CS.T @ B + B.T @ CS) - KS
    assert eigs(K - KR)[0] > -1e-7
    min_K_KS.append(eigs(K - KS)[0])
    min_KR.append(eigs(KR)[0])
    # Hartree and exchange energies of the same orbitals
    Woo = linalg.solve_triangular(L, to_pairs(c3, Co, Co).reshape(aux.nao, -1), lower=True)
    Woo = Woo.reshape(-1, nocc, nocc)
    dJ = 2 * np.sum(np.einsum('Pii->P', Woo) ** 2) - EJ
    dX = -np.sum(Woo ** 2) - EX
    assert dJ < 0 < dX
    print(f"--- lmax = {lmax}, naux = {aux.nao}, cond(J) = {np.linalg.cond(J):.1e}")
    print(f"eig(K-Kfit): min {ev_d[0]:.1e}, max {ev_d[-1]:.3e}, trace {ev_d.sum():.3e} Eh")
    print(f"E[Kfit] = {1e3*Efit:.5f} mEh, error = {1e3*err:.5f} mEh = {err*MEV:.3f} meV")
    print(f"bracket s(Kfit) = {1e3*slopes[0]:.5f}, s(K) = {1e3*slopes[1]:.5f} mEh")
    print(f"6-point grid E[Kfit] = {1e3*Efit6:.5f} mEh; max(|Kfit|-|K|) = {overshoot[-1]:.2e} Eh")
    print(f"overlap fit: E = {1e3*e_plasmon(gap, KS):.5f} mEh, min eig(K-KS) = {min_K_KS[-1]:.2e} Eh")
    print(f"robust overlap fit: min eig KR = {min_KR[-1]:.2e} Eh")
    print(f"Hartree err {1e3*dJ:.4f}, exchange err {1e3*dX:.4f}, sum {1e3*(dJ+dX):.4f} mEh")
    prev_K, prev_E = Kfit, Efit
assert max(overshoot) > 1e-6      # the order is not elementwise
assert min(min_K_KS) < -1e-6      # overlap fit can exceed K
assert min_KR[0] < -1e-6          # robust fit can be indefinite

# One mode: density q*p(a) fitted by one p Gaussian of exponent b
a, b, q, gap1 = 1.0, 0.5, 0.2, np.array([1.0])
pm = gto.M(atom='Li 0 0 0', spin=1, verbose=0,
           basis={'Li': [[1, [a, 1.0]], [1, [b, 1.0]]]})
ia, ib = (0, 3) if abs(pm.bas_exp(0)[0] - a) < 1e-12 else (3, 0)
J1, S1 = pm.intor('int2c2e'), pm.intor('int1e_ovlp')
nrm = 1 / np.sqrt(np.diag(S1))
J1, S1 = J1 * np.outer(nrm, nrm), S1 * np.outer(nrm, nrm)
k_ex = 2 * q * q * J1[ia, ia]
k_c = 2 * q * q * J1[ia, ib] ** 2 / J1[ib, ib]
k_s = 2 * q * q * S1[ia, ib] ** 2 * J1[ib, ib]
t = b / a
assert abs(k_s / k_ex - (4 * t / (1 + t) ** 2) ** 2.5 / t) < 1e-10
assert abs(k_c / k_ex - t ** 1.5 * (2 / (1 + t)) ** 3) < 1e-10
def e_one(k):
    e = e_plasmon(gap1, np.array([[k]]))
    assert abs(e - e_freq(gap1, np.array([[k]]), NW)) < 1e-10
    return e
assert e_one(k_s) < e_one(k_ex) < e_one(k_c)
print(f"--- p model: a = {a}, b = {b} bohr^-2, q = {q}, gap = {gap1[0]} Eh")
print(f"K = {k_ex:.5f}, Kfit = {k_c:.5f}, KS = {k_s:.5f} Eh")
print(f"Kfit/K = {k_c/k_ex:.4f}, KS/K = {k_s/k_ex:.4f}")
print(f"E[K] = {1e3*e_one(k_ex):.3f}, E[Kfit] = {1e3*e_one(k_c):.3f}, E[KS] = {1e3*e_one(k_s):.3f} mEh")

# One mode: a negative value below K can lower the energy
k_pos, k_neg = 0.1, -0.2
assert k_neg < k_pos and e_one(k_neg) < e_one(k_pos)
print(f"--- sign model: gap = {gap1[0]} Eh, K = {k_pos} Eh, K' = {k_neg} Eh")
print(f"E[K] = {1e3*e_one(k_pos):.3f} mEh, E[K'] = {1e3*e_one(k_neg):.3f} mEh")
print("ALL CHECKS PASSED")
```

Output:

```
Li2 R = 5.0 bohr, nao = 28, nocc = 3, pairs = 75
E(PBE/cc-pVDZ) = -14.952347 Eh
gap min = 0.05343 Eh, gap max = 2.60897 Eh
eig K: min = 2.37e-08 Eh, max = 0.11592 Eh
max eig Q(w=0) = 2.5363 (dimensionless)
E[K] spin-orbital eigenproblem = -62.955289 mEh
E[K] singlet plasmon formula   = -62.955289 mEh = -1713.10 meV
E[K] 80-point frequency grid   = -62.955289 mEh
E[K] 6-point frequency grid    = -62.776670 mEh
aux exponents 0.05 ... 109.35 bohr^-2, ratio 3, 8 per l
Fourier test of J, largest relative deviation = 1.5e-14
--- lmax = 0, naux = 16, cond(J) = 3.8e+05
eig(K-Kfit): min 1.3e-08, max 1.111e-01, trace 8.446e-01 Eh
E[Kfit] = -15.96591 mEh, error = 46.98938 mEh = 1278.646 meV
bracket s(Kfit) = 4.68639, s(K) = 74.69988 mEh
6-point grid E[Kfit] = -16.05043 mEh; max(|Kfit|-|K|) = 9.92e-03 Eh
overlap fit: E = -16.74916 mEh, min eig(K-KS) = -8.23e-03 Eh
robust overlap fit: min eig KR = -1.31e-02 Eh
Hartree err -12.6228, exchange err 7.0981, sum -5.5247 mEh
--- lmax = 1, naux = 64, cond(J) = 3.9e+05
eig(K-Kfit): min 6.1e-09, max 3.777e-02, trace 2.570e-01 Eh
E[Kfit] = -54.69527 mEh, error = 8.26001 mEh = 224.766 meV
bracket s(Kfit) = 3.85112, s(K) = 12.31111 mEh
6-point grid E[Kfit] = -54.52589 mEh; max(|Kfit|-|K|) = 8.89e-04 Eh
overlap fit: E = -56.37175 mEh, min eig(K-KS) = -3.56e-03 Eh
robust overlap fit: min eig KR = -1.32e-03 Eh
Hartree err -0.1833, exchange err 0.1006, sum -0.0827 mEh
--- lmax = 2, naux = 144, cond(J) = 4.0e+05
eig(K-Kfit): min 5.0e-10, max 1.549e-03, trace 7.649e-03 Eh
E[Kfit] = -62.58244 mEh, error = 0.37285 mEh = 10.146 meV
bracket s(Kfit) = 0.36838, s(K) = 0.37731 mEh
6-point grid E[Kfit] = -62.40399 mEh; max(|Kfit|-|K|) = 1.08e-04 Eh
overlap fit: E = -63.37393 mEh, min eig(K-KS) = -1.64e-03 Eh
robust overlap fit: min eig KR = -4.15e-07 Eh
Hartree err -0.0145, exchange err 0.0103, sum -0.0041 mEh
--- lmax = 3, naux = 256, cond(J) = 4.1e+05
eig(K-Kfit): min 2.0e-10, max 1.266e-04, trace 8.476e-04 Eh
E[Kfit] = -62.92129 mEh, error = 0.03400 mEh = 0.925 meV
bracket s(Kfit) = 0.03397, s(K) = 0.03403 mEh
6-point grid E[Kfit] = -62.74271 mEh; max(|Kfit|-|K|) = 2.48e-05 Eh
overlap fit: E = -63.46012 mEh, min eig(K-KS) = -1.76e-03 Eh
robust overlap fit: min eig KR = -5.78e-07 Eh
Hartree err -0.0071, exchange err 0.0049, sum -0.0022 mEh
--- p model: a = 1.0, b = 0.5 bohr^-2, q = 0.2, gap = 1.0 Eh
K = 0.33510, Kfit = 0.28083, KS = 0.49926 Eh
Kfit/K = 0.8381, KS/K = 1.4899
E[K] = -21.369, E[Kfit] = -15.583, E[KS] = -42.785 mEh
--- sign model: gap = 1.0 Eh, K = 0.1 Eh, K' = -0.2 Eh
E[K] = -2.277 mEh, E[K'] = -12.702 mEh
ALL CHECKS PASSED
```
